# Static Coulomb-Hole Shift of a Minority Hole and Its Suppressed Exchange: test program

```python
"""
Static Coulomb-hole shift of one minority hole in a degenerate electron gas.
Result under test (atomic units):  shift = -kappa/(2 eps),
    kappa^2 = 4 m kF/(pi eps),  kF = (3 pi^2 n)^(1/3).
n: electron density, m: electron mass, eps: background dielectric constant,
kappa: inverse screening length, M: hole mass, r_cv: interband dipole length.
Also under test: exchange of the hole with the majority electrons is small,
because valence and conduction cell functions are orthogonal.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
KB_EV = sc.k / sc.e


def gauss(count, low, high):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- rough typical parameters of heavily doped n-type GaN ----
density_cm3 = 1e20
m, M = 0.2, 1.5
eps, eps_inf = 9.5, 5.3
gap_eV, lo_eV, temperature = 3.4, 0.092, 300.0
cell_nm3, cell_exchange_eV = 0.023, 1.0

n = density_cm3 * 1e-21 * BOHR_NM**3
gap, w_lo = gap_eV / HARTREE, lo_eV / HARTREE
w_to = w_lo * np.sqrt(eps_inf / eps)


def kappa_of(dens, dielectric):
    return np.sqrt(4 * m * (3 * pi**2 * dens)**(1 / 3) / (pi * dielectric))


kF = (3 * pi**2 * n)**(1 / 3)
EF = kF**2 / (2 * m)
kappa = kappa_of(n, eps)
shift = -kappa / (2 * eps)


# ---- state counting at finite temperature: n and dn/dmu ----
def count_states(mu, kT):
    x = np.linspace(0, np.sqrt(max(mu, 0) + 40 * kT), 40001)
    f = expit((mu - x**2) / kT)
    pref = (2 * m)**1.5 / (2 * pi**2)
    return (pref * trapezoid(2 * x**2 * f, x),
            pref * trapezoid(2 * x**2 * f * (1 - f) / kT, x))


def kappa_thermal(kT):
    mu = brentq(lambda v: count_states(v, kT)[0] - n, 0.2 * EF, 1.5 * EF)
    return np.sqrt(4 * pi * count_states(mu, kT)[1] / eps)


assert close(kappa_thermal(0.005 * EF), kappa, 1e-3)
kappa_T = kappa_thermal(KB_EV * temperature / HARTREE)


# ---- factor one half: self-consistent Hartree electrons on a ring ----
def hartree_ring_test():
    L, N, lam = 12, 5, 0.02
    site = np.arange(L)
    dist = np.abs(site[:, None] - site)
    dist = np.minimum(dist, L - dist)
    hop = -1.0 * (dist == 1)
    U = 0.5 / (1 + dist)
    e, c = np.linalg.eigh(hop)
    chi = np.zeros((L, L))
    for o in range(N):
        for v in range(N, L):
            pair = c[:, o] * c[:, v]
            chi += 2 * np.outer(pair, pair) / (e[o] - e[v])
    response = np.linalg.solve(np.eye(L) - chi @ U, chi)
    predicted = 0.5 * U[0] @ response @ U[0]

    def energy(charge):
        dn = np.zeros(L)
        for _ in range(400):
            pot = U @ dn - charge * U[0]
            orb = np.linalg.eigh(hop + np.diag(pot))[1][:, :N]
            new = (orb**2).sum(1) - N / L
            dn = 0.6 * dn + 0.4 * new
        assert np.max(np.abs(new - dn)) < 1e-10
        kinetic = np.sum(orb * (hop @ orb))
        return kinetic + 0.5 * new @ U @ new - charge * U[0] @ new

    found = (energy(lam) + energy(-lam) - 2 * energy(0)) / (2 * lam**2)
    assert close(found, predicted, 2e-3)


hartree_ring_test()


# ---- recoil formula: exact diagonalization, mobile hole + 3 electrons ----
# The electrons do not repel one another, so this tests the recoil factor and
# the frequency integral, but not the screening within the gas.
def recoil_ring_test(hole_hop):
    L, N, lam = 6, 3, 0.01
    states = list(combinations(range(L), N))
    index = {s: i for i, s in enumerate(states)}
    He = np.zeros((len(states),) * 2)
    for s in states:
        for a in s:
            b = (a + 1) % L
            if b not in s:
                # odd N: the hop across the ring closure has no sign change
                t = tuple(sorted(set(s) - {a} | {b}))
                He[index[s], index[t]] -= 1
                He[index[t], index[s]] -= 1
    d = np.minimum(np.arange(L), L - np.arange(L))
    U = 1 / (1.0 + d)
    Hh = -hole_hop * (np.roll(np.eye(L), 1, 0) + np.roll(np.eye(L), -1, 0))
    H0 = np.kron(He, np.eye(L)) + np.kron(np.eye(len(states)), Hh)
    V = np.array([[-sum(U[(a - h) % L] for a in s) for h in range(L)]
                  for s in states]).ravel()
    E = [np.linalg.eigvalsh(H0 + g * np.diag(V))[0] for g in (lam, -lam, 0)]
    found = (E[0] + E[1] - 2 * E[2]) / (2 * lam**2)
    theta, w = gauss(200, 0, pi / 2)
    occupied = {0, 1, L - 1}
    predicted = 0.0
    for q in range(1, L):
        Uq = np.sum(U * np.cos(2 * pi * q * np.arange(L) / L))
        Eq = 2 * hole_hop * (1 - np.cos(2 * pi * q / L))
        u = Eq * np.tan(theta)
        for k in occupied:
            if (k + q) % L not in occupied:
                D = 2 * np.cos(2*pi*k/L) - 2 * np.cos(2*pi*(k + q)/L)
                chi = -2 * D / (D**2 + u**2)
                predicted += Uq**2 / L**2 * np.sum(w * chi) / pi
    assert close(found, predicted, 2e-3)
    return found


fixed_hole, mobile_hole = recoil_ring_test(0.0), recoil_ring_test(0.4)
assert abs(mobile_hole) < abs(fixed_hole)


# ---- radial screening cloud around a point charge ----
def cloud(charge, dn_of, slope_of):
    N = 3000
    r = 20 / kappa * (np.arange(N + 1) / N)**2
    h = np.diff(r)
    hb = (h[1:] + h[:-1]) / 2
    ri = r[1:-1]
    u = charge / eps * np.exp(-kappa * r)
    u[-1] = 0
    for _ in range(30):
        phi = u[1:-1] / ri
        res = ((u[2:] - u[1:-1]) / h[1:] - (u[1:-1] - u[:-2]) / h[:-1]
               - hb * ri * 4 * pi / eps * dn_of(phi))
        ab = np.zeros((3, N - 1))
        ab[0, 1:] = 1 / h[1:-1]
        ab[1] = -1/h[1:] - 1/h[:-1] - hb * 4 * pi / eps * slope_of(phi)
        ab[2, :-1] = 1 / h[1:-1]
        step = solve_banded((1, 1), ab, -res)
        u[1:-1] += step
    assert np.max(np.abs(step)) < 1e-8
    return r, u, (u[1] - u[0]) / h[0]


dos = m * kF / pi**2
linear = (lambda p: dos * p, lambda p: dos + 0 * p)
nonlinear = (lambda p: n * (np.maximum(1 + p / EF, 0)**1.5 - 1),
             lambda p: 1.5 * n / EF * np.sqrt(np.maximum(1 + p / EF, 0)))
r, u, phi0 = cloud(1.0, *linear)
cloud_coulomb = 0.5 * kappa**2 * eps * trapezoid(u * (1 / eps - u), r)
cloud_kinetic = 0.5 * kappa**2 * eps * trapezoid(u**2, r)
assert close(phi0, -kappa / eps, 3e-3)
assert close(cloud_coulomb, kappa / (4 * eps), 3e-3)
assert close(cloud_kinetic, kappa / (4 * eps), 3e-3)
assert close(phi0 + cloud_coulomb + cloud_kinetic, shift, 6e-3)


def charging(law):
    z, w = gauss(6, 0, 1)
    return sum(wi * cloud(zi, *law)[2] for zi, wi in zip(z, w))


assert close(charging(linear), shift, 3e-3)
shift_nonlinear = charging(nonlinear)


# ---- Lindhard response at imaginary frequency, divided by -dn/dmu ----
def lindhard(q, freq):
    z, y = q / (2 * kF), freq * m / (q * kF)
    log = np.log1p(4 * z / ((1 - z)**2 + y**2))
    arc = np.arctan((1 + z) / y) + np.arctan((1 - z) / y)
    return 0.5 * (1 + (1 + y**2 - z**2) / (4 * z) * log - y * arc)


k, wk = gauss(160, 0, kF)
c, wc = gauss(160, -1, 1)
for q, freq in ((0.7 * kF, 0.8 * EF), (2.6 * kF, 1.5 * EF)):
    D = (q**2 + 2 * q * k[:, None] * c) / (2 * m)
    direct = (wk * k**2) @ (2 * D / (D**2 + freq**2)) @ wc / (2 * pi**2)
    assert close(direct, dos * lindhard(q, freq), 1e-5)


def static_lindhard(local_field):
    def integrand(q):
        z = q / (2 * kF)
        f = 0.5 + (1 - z**2) / (4 * z) * np.log(abs((1 + z) / (1 - z)))
        G = 0.5 * q**2 / (q**2 + kF**2) if local_field else 0.0
        return -kappa**2 * f / (q**2 + kappa**2 * f * (1 - G))
    a = quad(integrand, 1e-7 * kF, 2 * kF * (1 - 1e-9), limit=200)[0]
    b = quad(integrand, 2 * kF * (1 + 1e-9), 200 * kF, limit=400)[0]
    return (a + b) / (pi * eps)


def recoil_shift(hole_mass, polar_lattice=False):
    t, wt = gauss(240, 0, 1)
    theta, wth = gauss(120, 0, pi / 2)
    q = (kappa * t / (1 - t))[:, None]
    wq = wt * kappa / (1 - t)**2
    freq = q**2 / (2 * hole_mass) * np.tan(theta)
    lat = eps + 0 * freq
    if polar_lattice:
        lat = eps_inf * (w_lo**2 + freq**2) / (w_to**2 + freq**2)
    full = lat + 4 * pi / q**2 * dos * lindhard(q, freq)
    return 2 / pi**2 * wq @ (1 / full - 1 / lat) @ wth


shift_lindhard = static_lindhard(False)
shift_hubbard = static_lindhard(True)
assert close(recoil_shift(1e7), shift_lindhard, 2e-3)
shift_recoil, shift_light = recoil_shift(M), recoil_shift(0.5)
shift_polar = recoil_shift(M, True)
assert abs(shift_light) < abs(shift_recoil) < abs(shift_lindhard) < abs(shift)


# ---- overlap of cell functions in a real periodic potential (1D) ----
def crystal(kx):
    g = np.arange(-9, 10)
    H = np.diag((kx + g)**2 / 2) + 0.3 * (np.eye(19, k=1) + np.eye(19, k=-1))
    return g, *np.linalg.eigh(H)


g, e0, c0 = crystal(0.0)
dk = 1e-3
cq = crystal(dk)[2]
momentum = abs(c0[:, 1] @ (g * c0[:, 2]))
assert close(abs(c0[:, 1] @ cq[:, 2]), dk * momentum / (e0[2] - e0[1]), 1e-2)
assert abs(c0[:, 2] @ cq[:, 2]) > 0.999

# ---- four-band model (S, X, Y, Z) of a direct gap ----
r_cv = np.sqrt((1 / m - 1) / (2 * gap))
triad = np.linalg.qr(np.random.default_rng(3).normal(size=(3, 3)))[0]


def four_band(kvec):
    H = np.zeros(kvec.shape[:-1] + (4, 4))
    H[..., 0, 0] = gap
    H[..., 0, 1:] = H[..., 1:, 0] = gap * r_cv * kvec
    return np.linalg.eigh(H)


def exchange_size(orbital, fermi_k):
    """Magnitude of exchange with the Fermi sea; orbital 0 = S, 1 = X."""
    kk, w = gauss(60, 0, fermi_k)
    vec = four_band(kk[:, None, None] * triad)[1]
    overlap = (vec[..., orbital, 3]**2).mean(axis=1)
    return 2 / (pi * eps_inf) * np.sum(w * overlap)


small = 0.1 * kF
n_small = small**3 / (3 * pi**2)
assert close(exchange_size(1, small),
             2 * pi * r_cv**2 * n_small / (3 * eps_inf), 1e-2)
assert close(exchange_size(0, small), 2 * small / (pi * eps_inf), 1e-2)
exchange_hole, exchange_electron = exchange_size(1, kF), exchange_size(0, kF)
exchange_cell = 0.5 * density_cm3 * 1e-21 * cell_nm3 * cell_exchange_eV


def cohsex_hole(kap):
    """Hole shift from filled-band screened exchange plus Coulomb hole."""
    x = np.linspace(np.log(1e-6 * kap), np.log(1e6 * kap), 3001)
    q = np.exp(x)
    vec = four_band(q[:, None, None] * triad)[1]
    filled = (vec[..., 1, :3]**2).sum(-1).mean(axis=1)
    change_W = -2 * kap**2 / (pi * eps) / (q**2 + kap**2)
    return -trapezoid(q * change_W * (0.5 - filled), x)


tiny = 0.01 / r_cv
loss = 1 - cohsex_hole(tiny) / (-tiny / (2 * eps))
assert close(loss, 4 * tiny * r_cv / (3 * pi), 0.03)
shift_mixing = cohsex_hole(kappa)

# ---- nonparabolic electron mass at the Fermi surface ----
mass_F = 1 / (1 + 2 * gap * r_cv**2 / np.sqrt(1 + 4 * kF**2 * r_cv**2))
kk = kF * np.array([1 - 1e-4, 1 + 1e-4])
band = four_band(kk[:, None] * triad[0])[0][:, 3] + kk**2 / 2
assert close(kF * (kk[1] - kk[0]) / (band[1] - band[0]), mass_F, 1e-4)
shift_nonparabolic = shift * np.sqrt(mass_F / m)

# ---- random donors: rms potential, tested by sampling outside a core ----
donor_rms = np.sqrt(2 * pi * n / (eps**2 * kappa))
rng = np.random.default_rng(7)
per_volume, core, outer, samples = n / kappa**3, 0.3, 6.0, 20000
counts = rng.poisson(per_volume * 4*pi/3 * (outer**3 - core**3), samples)
rad = (core**3 + rng.random(counts.sum()) * (outer**3 - core**3))**(1 / 3)
pot = np.bincount(np.repeat(np.arange(samples), counts),
                  weights=np.exp(-rad) / rad, minlength=samples)
outside = per_volume * 2 * pi * np.exp(-2 * core)
assert close(pot.var(), outside, 0.08)
whole = quad(lambda x: 4 * pi * n * np.exp(-2 * kappa * x) / eps**2,
             0, 40 / kappa)[0]
assert close(donor_rms**2, whole, 1e-6)


# ---- can an electron bind to the hole through the screened attraction? ----
def outer_slope(strength):
    sol = solve_ivp(lambda x, y: [y[1], -2*strength*np.exp(-x)/x*y[0]],
                    (1e-7, 40), [1e-7, 1.0], rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


critical = 1 / brentq(outer_slope, 0.5, 1.5)
pair_radius = eps * (m + M) / (m * M)
assert kappa * pair_radius > critical


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Rough typical inputs, n-type GaN")
show("electron density", density_cm3, "cm^-3")
show("electron mass", m, "m0")
show("hole mass", M, "m0")
show("static dielectric constant", eps)
show("high-frequency dielectric constant", eps_inf)
show("band gap", gap_eV, "eV")
show("LO phonon energy", lo_eV, "eV")
show("temperature of use", temperature, "K")
show("volume per formula unit", cell_nm3, "nm^3")
show("cell-scale exchange integral", cell_exchange_eV, "eV")
print("Static model")
show("Fermi wave number", kF / BOHR_NM, "nm^-1")
show("Fermi energy", EF * HARTREE, "eV")
show("inverse screening length", kappa / BOHR_NM, "nm^-1")
show("screening length", BOHR_NM / kappa, "nm")
show("screening length, converted", 10 * BOHR_NM / kappa, "angstrom")
show("hole-cloud interaction", -kappa / eps * HARTREE, "eV")
show("cloud Coulomb cost (grid)", cloud_coulomb * HARTREE, "eV")
show("cloud kinetic cost (grid)", cloud_kinetic * HARTREE, "eV")
show("STATIC HOLE SHIFT", shift * HARTREE, "eV")
for dens in (2e19, 5e19, 2e20):
    value = -kappa_of(dens * 1e-21 * BOHR_NM**3, eps) / (2 * eps)
    show(f"static shift at {dens:.0e} cm^-3", value * HARTREE, "eV")
print("Exchange with majority electrons (magnitudes)")
show("interband dipole length", r_cv * BOHR_NM, "nm", 3)
show("hole, long-range part", exchange_hole * HARTREE, "eV", 3)
show("hole, cell-scale estimate", exchange_cell, "eV", 2)
show("conduction electron at k=0, no carrier or lattice screening", exchange_electron * HARTREE, "eV", 3)
print("Shift with one or more neglected effects restored")
show("300 K screening", -kappa_T / (2 * eps) * HARTREE, "eV")
show("nonparabolic mass at Fermi level", mass_F, "m0", 3)
show("nonparabolic band", shift_nonparabolic * HARTREE, "eV", 3)
show("static band mixing", shift_mixing * HARTREE, "eV", 3)
show("nonlinear Thomas-Fermi", shift_nonlinear * HARTREE, "eV", 3)
show("Lindhard, fixed hole", shift_lindhard * HARTREE, "eV", 3)
show("Lindhard + Hubbard field", shift_hubbard * HARTREE, "eV", 3)
show("Lindhard + recoil, M=1.5 m0", shift_recoil * HARTREE, "eV", 3)
show("Lindhard + recoil, M=0.5 m0", shift_light * HARTREE, "eV", 3)
show("Lindhard + recoil + polar lattice", shift_polar * HARTREE, "eV", 3)
frozen = -kappa_of(n, eps_inf) / (2 * eps_inf)
show("frozen ions, Thomas-Fermi", frozen * HARTREE, "eV", 3)
print("Other checks of the regime")
show("rms random-donor potential", donor_rms * HARTREE, "eV", 3)
show("pair radius / screening length", kappa * pair_radius, "", 3)
show("largest ratio that still binds", critical, "", 4)
show("ring: recoil / fixed-hole energy", mobile_hole / fixed_hole, "", 3)
print("no test failed")
```

Running it gives:

```
Rough typical inputs, n-type GaN
electron density: 1e+20 cm^-3
electron mass: 0.2 m0
hole mass: 1.5 m0
static dielectric constant: 9.5
high-frequency dielectric constant: 5.3
band gap: 3.4 eV
LO phonon energy: 0.092 eV
temperature of use: 300 K
volume per formula unit: 0.023 nm^3
cell-scale exchange integral: 1 eV
Static model
Fermi wave number: 1.436 nm^-1
Fermi energy: 0.3928 eV
inverse screening length: 0.8529 nm^-1
screening length: 1.173 nm
screening length, converted: 11.73 angstrom
hole-cloud interaction: -0.1293 eV
cloud Coulomb cost (grid): 0.03232 eV
cloud kinetic cost (grid): 0.03232 eV
STATIC HOLE SHIFT: -0.06464 eV
static shift at 2e+19 cm^-3: -0.04943 eV
static shift at 5e+19 cm^-3: -0.05758 eV
static shift at 2e+20 cm^-3: -0.07255 eV
Exchange with majority electrons (magnitudes)
interband dipole length: 0.212 nm
hole, long-range part: 0.0022 eV
hole, cell-scale estimate: 0.0011 eV
conduction electron at k=0, no carrier or lattice screening: 0.242 eV
Shift with one or more neglected effects restored
300 K screening: -0.06452 eV
nonparabolic mass at Fermi level: 0.226 m0
nonparabolic band: -0.0688 eV
static band mixing: -0.0608 eV
nonlinear Thomas-Fermi: -0.075 eV
Lindhard, fixed hole: -0.0521 eV
Lindhard + Hubbard field: -0.0541 eV
Lindhard + recoil, M=1.5 m0: -0.0479 eV
Lindhard + recoil, M=0.5 m0: -0.0435 eV
Lindhard + recoil + polar lattice: -0.059 eV
frozen ions, Thomas-Fermi: -0.155 eV
Other checks of the regime
rms random-donor potential: 0.13 eV
pair radius / screening length: 2.43
largest ratio that still binds: 1.191
ring: recoil / fixed-hole energy: 0.771
no test failed
```
